**Ehrlich-Schwoebel excess for rolling over a Lennard-Jones step**

The program computes ΔE = B(step saddle) − B(terrace saddle), where B is the energy of crystal plus adatom minus that of the relaxed bare crystal. For well depth ε = 0.20 eV and pair-minimum distance r0 = 0.28 nm, it finds ΔE = 0.0868 eV, or 0.434 ε, above a terrace hopping barrier of 0.1306 eV. The last digits belong to the small patch of crystal used; in much larger patches ΔE settles at about 0.0871 eV, or 0.435 ε. It asserts that the gradient and Hessian agree with finite differences and that each refined saddle has exactly one unstable mode. Steepest descent from the rolling saddle must reach both end sites and follow the elastic band. A separate calculation that drags the adatom must reproduce ΔE, and a larger patch must change it by less than 5%. Further assertions check that lost attraction from distant atoms supplies most of the excess, that a shorter-ranged potential reduces it strongly, and that the descent-probability formula solves the hopping equations. The output also shows an exchange saddle 0.1728 eV above the terrace saddle, so rolling is the cheaper of the two routes examined.

## Check in Python

```python
"""Ehrlich-Schwoebel excess on a two-dimensional triangular Lennard-Jones crystal.

Result under test: an adatom rolling over a monatomic step crosses a saddle
that lies higher than the terrace-hop saddle.  With
    B = E(crystal + adatom) - E(relaxed bare crystal),
the excess is B(step saddle) - B(terrace saddle) > 0.
Pair energy: V = r**(-2n) - 2 r**(-n), n = 6 for Lennard-Jones, in units of the
well depth eps and the pair-minimum distance r0.  a is the lattice constant.
The edge atom (or the central terrace atom) sits at the origin.  Moving atoms
are stored as x1, y1, x2, y2, ...; the adatom is always the last one.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import minimize, minimize_scalar


def lattice_sums(n):
    i, j = np.meshgrid(np.arange(-60, 61), np.arange(-60, 61))
    r2 = (i * i + i * j + j * j).ravel().astype(float)
    r2 = r2[r2 > 0]
    return np.sum(r2 ** (-n / 2)), np.sum(r2 ** (-float(n))), r2


def lattice_constant(n):
    s_n, s_2n, _ = lattice_sums(n)
    return (s_2n / s_n) ** (1 / n)


def build_crystal(stepped, a, size):
    """Return moving and frozen atoms; the upper row ends at x=0 if stepped."""
    half_width, depth, mobile_radius = size
    sites = []
    for row in range(depth):
        for i in range(-half_width - 1, half_width + 2):
            x = i + 0.5 * (row % 2)
            if abs(x) > half_width + 1e-9 or (stepped and row == 0 and i > 0):
                continue
            sites.append((x, -row * np.sqrt(3) / 2))
    sites = np.array(sites)
    moving = np.linalg.norm(sites, axis=1) < mobile_radius
    return a * sites[moving], a * sites[~moving]


def pair_geometry(x, fixed, n):
    pos = x.reshape(-1, 2)
    d = pos[:, None, :] - np.vstack((pos, fixed))[None, :, :]
    r2 = d[:, :, 0] ** 2 + d[:, :, 1] ** 2
    own = np.arange(len(pos))
    r2[own, own] = 1e30
    inv = 1 / r2
    s = inv * inv * inv
    if n == 12:
        s = s * s
    return d, inv, s


def energy_gradient(x, fixed, n):
    d, inv, s = pair_geometry(x, fixed, n)
    m = len(x) // 2
    v = s * s - 2 * s
    energy = 0.5 * v[:, :m].sum() + v[:, m:].sum()
    w = 2 * n * (1 - s) * s * inv
    grad = np.stack(((w * d[:, :, 0]).sum(1), (w * d[:, :, 1]).sum(1)), axis=1)
    return energy, grad.ravel()


def hessian(x, fixed, n):
    d, inv, s = pair_geometry(x, fixed, n)
    m = len(x) // 2
    first = n * (1 - s) * s * inv
    second = n * s * inv * inv * (-(n / 2) * (1 - 2 * s) - (1 - s))
    block = 4 * second[:, :, None, None] * d[:, :, :, None] * d[:, :, None, :]
    block = block + 2 * first[:, :, None, None] * np.eye(2)
    h = -block[:, :m].copy()
    own = np.arange(m)
    h[own, own] += block.sum(axis=1)
    return h.transpose(0, 2, 1, 3).reshape(2 * m, 2 * m)


def relax(x, fixed, n, hold_adatom_x=False):
    def target(y):
        e, g = energy_gradient(y, fixed, n)
        if hold_adatom_x:
            g[-2] = 0.0
        return e, g
    res = minimize(target, x, jac=True, method="L-BFGS-B",
                   options=dict(maxiter=2000, maxcor=25, ftol=1e-14, gtol=1e-7))
    return res.x, res.fun


def held_adatom(clean, fixed, n, a, x_ad, centre_x=0.0):
    """Relax all but the adatom's x; start on an arc about a surface atom."""
    y_ad = np.sqrt(a * a - (x_ad - centre_x) ** 2)
    return relax(np.append(clean, (x_ad, y_ad)), fixed, n, True)


def ridge_height(clean, fixed, n, a, low, high, centre_x=0.0):
    res = minimize_scalar(
        lambda q: -held_adatom(clean, fixed, n, a, q, centre_x)[1],
        bounds=(low * a, high * a), method="bounded", options=dict(xatol=1e-3))
    return -res.fun


def excess_by_dragging(n, size):
    """Both saddles from held-coordinate relaxation, without band or Hessian."""
    a = lattice_constant(n)
    out = {}
    for name, stepped in (("terrace", False), ("step", True)):
        moving, fixed = build_crystal(stepped, a, size)
        clean, e_clean = relax(moving.ravel(), fixed, n)
        if stepped:
            top = ridge_height(clean, fixed, n, a, 0.0, 0.75)
        else:
            top = held_adatom(clean, fixed, n, a, 0.0)[1]
        out[name] = top - e_clean
    return out["step"] - out["terrace"], out


def refine_saddle(x, fixed, n):
    """Uphill along the lowest mode, downhill along all others."""
    x = x.copy()
    for _ in range(100):
        e, g = energy_gradient(x, fixed, n)
        w, vec = np.linalg.eigh(hessian(x, fixed, n))
        if np.abs(g).max() < 1e-9:
            break
        curvature = np.maximum(np.abs(w), 1e-2)
        curvature[0] *= -1
        move = -vec @ ((vec.T @ g) / curvature)
        x += move * min(1.0, 0.1 / np.linalg.norm(move))
    assert np.abs(g).max() < 1e-8, "saddle search not converged"
    assert np.sum(w < 0) == 1, "stationary point is not a first-order saddle"
    return x, e, w, vec[:, 0]


def elastic_band(path, fixed, n, max_steps=900, tol=0.01, spring=5.0):
    """Climbing-image nudged elastic band with inertial relaxation."""
    path = path.copy()
    count = len(path)
    data = [energy_gradient(p, fixed, n) for p in path]
    energy = np.array([q[0] for q in data])
    velocity = np.zeros_like(path)
    dt, mix, good = 0.02, 0.1, 0
    for step in range(max_steps):
        force = np.zeros_like(path)
        grads = np.zeros_like(path)
        for i in range(1, count - 1):
            energy[i], grads[i] = energy_gradient(path[i], fixed, n)
        top = 1 + int(np.argmax(energy[1:-1]))
        for i in range(1, count - 1):
            ahead, behind = path[i + 1] - path[i], path[i] - path[i - 1]
            up, down = energy[i + 1] - energy[i], energy[i - 1] - energy[i]
            if up > 0 > down:
                t = ahead
            elif down > 0 > up:
                t = behind
            else:
                big, small = max(abs(up), abs(down)), min(abs(up), abs(down))
                t = big * ahead + small * behind if up > down \
                    else small * ahead + big * behind
            t = t / np.linalg.norm(t)
            along = grads[i] @ t
            if i == top and step > 60:
                force[i] = -grads[i] + 2 * along * t
            else:
                stretch = np.linalg.norm(ahead) - np.linalg.norm(behind)
                force[i] = -grads[i] + along * t + spring * stretch * t
        residual = np.abs(force).max()
        if residual < tol and step > 80:
            break
        if np.sum(force * velocity) > 0:
            ratio = np.linalg.norm(velocity) / np.linalg.norm(force)
            velocity = (1 - mix) * velocity + mix * ratio * force
            good += 1
            if good > 5:
                dt, mix = min(1.1 * dt, 0.05), 0.99 * mix
        else:
            velocity[:] = 0
            dt, mix, good = max(0.5 * dt, 0.005), 0.1, 0
        velocity += dt * force
        path += np.clip(dt * velocity, -0.05, 0.05)
    energy = np.array([energy_gradient(p, fixed, n)[0] for p in path])
    return path, energy, residual


def descend(saddle, mode, sign, fixed, n):
    """Steepest-descent flow from a saddle, sampled in time."""
    sol = solve_ivp(lambda t, y: -energy_gradient(y, fixed, n)[1], (0, 40),
                    saddle + sign * 0.02 * mode, method="BDF",
                    jac=lambda t, y: -hessian(y, fixed, n),
                    t_eval=np.linspace(0, 40, 4001), rtol=1e-5, atol=1e-7)
    assert sol.success
    return sol.y.T


def adatom_parts(x, fixed):
    """Adatom pair energy with close contacts and with all other atoms."""
    others = np.vstack((x.reshape(-1, 2)[:-1], fixed))
    r = np.linalg.norm(others - x[-2:], axis=1)
    v = r ** -12.0 - 2 * r ** -6.0
    return v[r < 1.25].sum(), v[r >= 1.25].sum(), int(np.sum(r < 1.25))


def log_det(eigenvalues):
    return np.sum(np.log(np.abs(eigenvalues)))


# ---- example parameters: metal-like spacing, but far lower cohesive energy ----
EPS_EV, R0_NM, MASS_U, TEMP_K = 0.20, 0.28, 100.0, 300.0
KT_EV = const.k * TEMP_K / const.e
N = 6
SIZE = (9, 7, 5.2)        # half width, number of rows, radius of moving region

# ---- crystal and derivatives ----
a = lattice_constant(N)
s6, s12, shell_r2 = lattice_sums(N)
direct = minimize_scalar(
    lambda q: 0.5 * np.sum((q * q * shell_r2) ** -6 - 2 * (q * q * shell_r2) ** -3),
    bounds=(0.9, 1.1), method="bounded", options=dict(xatol=1e-9))
assert abs(direct.x - a) < 1e-6
cohesive = s6 ** 2 / (2 * s12)
assert abs(direct.fun + cohesive) < 1e-9

moving_t, fixed_t = build_crystal(False, a, SIZE)
moving_s, fixed_s = build_crystal(True, a, SIZE)
clean_t, e_clean_t = relax(moving_t.ravel(), fixed_t, N)
clean_s, e_clean_s = relax(moving_s.ravel(), fixed_s, N)

rng = np.random.default_rng(3)
probe = np.append(clean_s, (0.4, 0.95)) + 0.01 * rng.normal(size=len(clean_s) + 2)
direction = rng.normal(size=len(probe))
direction /= np.linalg.norm(direction)
h = 1e-5
e_plus, g_plus = energy_gradient(probe + h * direction, fixed_s, N)
e_minus, g_minus = energy_gradient(probe - h * direction, fixed_s, N)
g_probe = energy_gradient(probe, fixed_s, N)[1]
assert abs((e_plus - e_minus) / (2 * h) - g_probe @ direction) < 1e-5
assert np.allclose((g_plus - g_minus) / (2 * h),
                   hessian(probe, fixed_s, N) @ direction, atol=1e-3)

# ---- terrace hop ----
site_t, e_site_t = relax(np.append(clean_t, (-a / 2, a * np.sqrt(3) / 2)), fixed_t, N)
off_centre = held_adatom(clean_t, fixed_t, N, a, 0.1)[0]
saddle_t, e_saddle_t, eig_t, _ = refine_saddle(off_centre, fixed_t, N)
e_symmetric = held_adatom(clean_t, fixed_t, N, a, 0.0)[1]
assert abs(saddle_t[-2]) < 1e-5            # on top of the row atom
assert abs(e_symmetric - e_saddle_t) < 1e-6
terrace_barrier = e_saddle_t - e_site_t

# ---- rolling over the step ----
start, e_start = relax(np.append(clean_s, (-a / 2, a * np.sqrt(3) / 2)), fixed_s, N)
end, e_end = relax(np.append(clean_s, (a, 0.0)), fixed_s, N)
IMAGES = 13
fractions = np.linspace(0, 1, IMAGES)
roll = np.array([(1 - f) * start + f * end for f in fractions])
ang0, ang1 = np.arctan2(start[-1], start[-2]), np.arctan2(end[-1], end[-2])
rad0, rad1 = np.linalg.norm(start[-2:]), np.linalg.norm(end[-2:])
for i, f in enumerate(fractions):
    angle, radius = (1 - f) * ang0 + f * ang1, (1 - f) * rad0 + f * rad1
    roll[i, -2:] = radius * np.cos(angle), radius * np.sin(angle)
roll, e_roll, residual = elastic_band(roll, fixed_s, N)
assert residual < 0.05
top = int(np.argmax(e_roll))
saddle_s, e_saddle_s, eig_s, mode_s = refine_saddle(roll[top], fixed_s, N)
assert abs(e_saddle_s - e_roll[top]) < 2e-3

# steepest descent must join the two sites and retrace the band
flows = [descend(saddle_s, mode_s, sign, fixed_s, N) for sign in (1, -1)]
flows.sort(key=lambda q: q[-1, -2])
assert abs(energy_gradient(flows[0][-1], fixed_s, N)[0] - e_start) < 1e-4
assert abs(energy_gradient(flows[1][-1], fixed_s, N)[0] - e_end) < 1e-4
assert np.linalg.norm(flows[0][-1] - start) < 0.02
assert np.linalg.norm(flows[1][-1] - end) < 0.02
track = np.vstack(flows)[:, -2:]
band_error = max(np.linalg.norm(track - p[-2:], axis=1).min() for p in roll)
assert band_error < 0.05

# ---- excess, independent road, and size of the patch ----
b_site_t, b_saddle_t = e_site_t - e_clean_t, e_saddle_t - e_clean_t
b_start, b_saddle_s = e_start - e_clean_s, e_saddle_s - e_clean_s
excess = b_saddle_s - b_saddle_t
local_barrier = e_saddle_s - e_start
site_shift = b_start - b_site_t
dragged, _ = excess_by_dragging(N, SIZE)
assert excess > 0
assert abs(dragged - excess) < 1e-4
large_patch, _ = excess_by_dragging(N, (12, 9, 7.0))
assert abs(large_patch - excess) < 0.05 * excess

# ---- cause: loss of attraction from atoms beyond the close contact ----
contact_t, distant_t, count_t = adatom_parts(saddle_t, fixed_t)
contact_s, distant_s, count_s = adatom_parts(saddle_s, fixed_s)
assert count_t == count_s == 1
assert distant_s - distant_t > 0.7 * excess
assert abs(contact_s - contact_t) < 0.3 * excess
short_range, _ = excess_by_dragging(12, SIZE)
assert 0 < short_range < 0.4 * excess

# ---- descent probability from the hopping equations ----
inner_saddle = ridge_height(clean_s, fixed_s, N, a, -1.3, -0.7, -a) - e_clean_s
assert abs(inner_saddle - b_saddle_t) < 0.2 * excess
HOPS = 10
beta = EPS_EV / KT_EV
saddles = np.array([b_saddle_t] * (HOPS - 1) + [inner_saddle, b_saddle_s])
sites = np.array([b_site_t] * (HOPS - 1) + [b_start])
matrix, rhs = np.zeros((HOPS, HOPS)), np.zeros(HOPS)
for i in range(HOPS):
    inward = np.exp(-beta * (saddles[i] - sites[i]))
    outward = np.exp(-beta * (saddles[i + 1] - sites[i]))
    matrix[i, i] = inward + outward
    if i > 0:
        matrix[i, i - 1] = -inward
    if i < HOPS - 1:
        matrix[i, i + 1] = -outward
    else:
        rhs[i] = outward
descent = np.linalg.solve(matrix, rhs)[-1]
resistance = np.exp(beta * (saddles - b_saddle_t))
assert abs(descent - resistance[:-1].sum() / resistance.sum()) < 1e-10

# ---- competing exchange: adatom enters the row, edge atom moves outward ----
edge = int(np.argmin(np.linalg.norm(moving_s, axis=1)))
swapped = end.copy()
swapped[-2:], swapped[2 * edge:2 * edge + 2] = \
    end[2 * edge:2 * edge + 2], end[-2:]
exchange = np.array([(1 - f) * start + f * swapped for f in fractions])
exchange[:, -1] += 0.25 * np.sin(np.pi * fractions)
exchange[:, 2 * edge + 1] += 0.13 * np.sin(np.pi * fractions)
exchange, e_exchange, _ = elastic_band(exchange, fixed_s, N)
saddle_x, e_saddle_x, _, mode_x = refine_saddle(
    exchange[int(np.argmax(e_exchange))], fixed_s, N)
assert abs(e_saddle_x - e_exchange.max()) < 0.05
exchange_excess = e_saddle_x - e_clean_s - b_saddle_t
ends_x = [descend(saddle_x, mode_x, sign, fixed_s, N)[-1] for sign in (1, -1)]
joined = all(min(np.linalg.norm(q - p) for q in ends_x) < 0.05
             for p in (start, swapped))

# ---- sizes of neglected effects ----
rate_unit = np.sqrt(EPS_EV * const.e / (MASS_U * const.atomic_mass)) / (R0_NM * 1e-9)
eig_site_t = np.linalg.eigvalsh(hessian(site_t, fixed_t, N))
eig_clean_t = np.linalg.eigvalsh(hessian(clean_t, fixed_t, N))
eig_clean_s = np.linalg.eigvalsh(hessian(clean_s, fixed_s, N))
assert min(eig_site_t[0], eig_clean_t[0], eig_clean_s[0]) > 0
attempt = rate_unit / (2 * np.pi) * np.exp(0.5 * (log_det(eig_site_t) - log_det(eig_t)))
# the unstable mode does not enter the classical harmonic rate
attempt *= np.sqrt(abs(eig_t[0]))
stable_s = log_det(eig_s[1:]) - log_det(eig_clean_s)
stable_t = log_det(eig_t[1:]) - log_det(eig_clean_t)
prefactor_ratio = np.exp(-0.5 * (stable_s - stable_t))
omega_s = rate_unit * np.sqrt(-eig_s[0])
crossover = const.hbar * omega_s / (2 * np.pi * const.k)
wigner = 1 + (const.hbar * omega_s / (const.k * TEMP_K)) ** 2 / 24
# rough bond energy -c*sqrt(coordination), c set by the bulk cohesive energy
many_body = -cohesive / np.sqrt(6) * ((2 - np.sqrt(3)) - (np.sqrt(5) - 2))


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


show("well depth eps", EPS_EV, "eV", 2)
show("pair-minimum distance r0", R0_NM, "nm", 2)
show("atomic mass", MASS_U, "u", 0)
show("temperature", TEMP_K, "K", 0)
show("thermal energy kT", KT_EV, "eV")
show("lattice constant a", a * R0_NM, "nm", 5)
show("cohesive energy per atom", cohesive * EPS_EV, "eV")
print("moving / frozen atoms in stepped crystal:", len(moving_s), "/", len(fixed_s))
print("rolling path: image, adatom x (nm), y (nm), energy above start (eV)")
for i in range(IMAGES):
    print(f"  {i:2d} {roll[i, -2] * R0_NM:8.4f} {roll[i, -1] * R0_NM:8.4f}"
          f" {(e_roll[i] - e_start) * EPS_EV:8.4f}")
show("largest band force component left", residual, "eps/r0")
show("largest band-to-descent-path distance", band_error * R0_NM, "nm", 5)
show("step saddle adatom x", saddle_s[-2] * R0_NM, "nm")
show("step saddle adatom y", saddle_s[-1] * R0_NM, "nm")
show("terrace site B", b_site_t * EPS_EV, "eV")
show("terrace saddle B", b_saddle_t * EPS_EV, "eV")
show("upper edge site B", b_start * EPS_EV, "eV")
show("step saddle B", b_saddle_s * EPS_EV, "eV")
show("lower step site B", (e_end - e_clean_s) * EPS_EV, "eV")
show("terrace hopping barrier", terrace_barrier * EPS_EV, "eV")
show("local barrier from upper edge site", local_barrier * EPS_EV, "eV")
show("edge-site energy shift delta", site_shift * EPS_EV, "eV")
show("EHRLICH-SCHWOEBEL EXCESS, rolling", excess * EPS_EV, "eV")
show("same excess in well depths", excess, "eps")
show("excess by dragging the adatom", dragged * EPS_EV, "eV")
show("excess change in larger patch", (large_patch - excess) * EPS_EV, "eV", 5)
show("excess part: close contact", (contact_s - contact_t) * EPS_EV, "eV")
show("excess part: distant atoms", (distant_s - distant_t) * EPS_EV, "eV")
show("excess part: crystal relaxation",
     (excess - contact_s + contact_t - distant_s + distant_t) * EPS_EV, "eV")
show("excess for shorter-ranged 24-12 potential", short_range * EPS_EV, "eV")
show("last inner saddle minus terrace saddle", (inner_saddle - b_saddle_t) * EPS_EV, "eV")
show("Boltzmann factor exp(-excess/kT)", np.exp(-beta * excess))
show(f"descent probability before {HOPS} sites inward", descent)
show("same with all saddles equal", HOPS / (HOPS + 1))
show("exchange saddle minus terrace saddle", exchange_excess * EPS_EV, "eV")
print("exchange saddle joins both end states directly:", joined)
show("effective excess, lower of two mechanisms", min(excess, exchange_excess) * EPS_EV, "eV")
show("terrace attempt frequency", attempt / 1e12, "THz", 3)
show("harmonic prefactor ratio step/terrace", prefactor_ratio, "", 3)
show("tunnelling crossover temperature at step", crossover, "K", 2)
show("Wigner tunnelling factor at step", wigner, "", 6)
show("rough many-body shift of excess", many_body * EPS_EV, "eV")
print("all good")
```

Printed output:

```
well depth eps: 0.20 eV
pair-minimum distance r0: 0.28 nm
atomic mass: 100 u
temperature: 300 K
thermal energy kT: 0.0259 eV
lattice constant a: 0.27725 nm
cohesive energy per atom: 0.6764 eV
moving / frozen atoms in stepped crystal: 49 / 72
rolling path: image, adatom x (nm), y (nm), energy above start (eV)
   0  -0.1403   0.2428   0.0000
   1  -0.1017   0.2480   0.0285
   2  -0.0596   0.2617   0.1045
   3  -0.0170   0.2722   0.1576
   4   0.0276   0.2745   0.1843
   5   0.0724   0.2681   0.1968
   6   0.1159   0.2534   0.2007
   7   0.1615   0.2269   0.1965
   8   0.2010   0.1911   0.1806
   9   0.2319   0.1476   0.1430
  10   0.2529   0.0986   0.0571
  11   0.2662   0.0471  -0.1172
  12   0.2798   0.0023  -0.2230
largest band force component left: 0.0100 eps/r0
largest band-to-descent-path distance: 0.00682 nm
step saddle adatom x: 0.1180 nm
step saddle adatom y: 0.2524 nm
terrace site B: -0.4699 eV
terrace saddle B: -0.3393 eV
upper edge site B: -0.4533 eV
step saddle B: -0.2525 eV
lower step site B: -0.6763 eV
terrace hopping barrier: 0.1306 eV
local barrier from upper edge site: 0.2007 eV
edge-site energy shift delta: 0.0167 eV
EHRLICH-SCHWOEBEL EXCESS, rolling: 0.0868 eV
same excess in well depths: 0.4339 eps
excess by dragging the adatom: 0.0868 eV
excess change in larger patch: 0.00014 eV
excess part: close contact: -0.0035 eV
excess part: distant atoms: 0.0964 eV
excess part: crystal relaxation: -0.0062 eV
excess for shorter-ranged 24-12 potential: 0.0116 eV
last inner saddle minus terrace saddle: 0.0048 eV
Boltzmann factor exp(-excess/kT): 0.0349
descent probability before 10 sites inward: 0.2624
same with all saddles equal: 0.9091
exchange saddle minus terrace saddle: 0.1728 eV
exchange saddle joins both end states directly: True
effective excess, lower of two mechanisms: 0.0868 eV
terrace attempt frequency: 1.768 THz
harmonic prefactor ratio step/terrace: 1.031
tunnelling crossover temperature at step: 2.13 K
Wigner tunnelling factor at step: 1.000083
rough many-body shift of excess: -0.0088 eV
all good
```
